**Thermal fading of charge quantization: numerical tests**

The program tests the equilibrium charge of a single-electron box with energy E_C(n − x)², where n is the number of excess electrons, x = C_g V_g/e is the gate charge and E_C = e²/(2C). With t = kT/E_C and q = exp(−π²t), the charge ripple tends to 2πt q at high temperature, and its first harmonic is πt/sinh(π²t) at any temperature. The program asserts that direct Boltzmann sums reproduce the Fourier coefficients of Z and the first four charge harmonics at four values of t. It also asserts the circuit energy, the complex shift rule and zero of Z, the low-temperature sawtooth amplitude and the high-temperature exponent. For C = 1.5 aF the output gives E_C = 0.0534 eV and a ripple of 0.0256 electron at 300 K. At 77 K the high-temperature law is 8.6% below the direct value. Further estimates cover the channel charge, level density, tunnelling, offset charges and oxide field; among the corrections to E_C, the assumed channel layer is the larger. The program treats it as plates in series, which gives a 300 K ripple of 0.0365 electron. This is an overestimate for a small sphere, whose field spreads sideways: for a conducting sphere between two planes, the same layer raises the ripple by only about 10%, to about 0.028 electron.

## Program and output

```python
# Single-electron box: island with n excess electrons, energy E_C (n - x)^2,
# E_C = e^2/(2C), x = C_g V_g / e, t = kT/E_C, q = exp(-pi^2 t).
# Result under test: the equilibrium charge obeys
#   <n> - x = pi t sum_m (-1)^m sin(2 pi m x)/sinh(m pi^2 t)
# and tends to -2 pi t q sin(2 pi x) at high temperature.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

pi = np.pi
e, hbar, m_e = const.e, const.hbar, const.m_e
k_ev = const.k / e                      # Boltzmann constant, eV/K
integers = np.arange(-40, 41)
grid = np.arange(128) / 128.0           # one period of the gate charge


def weights(x, t):
    x = np.atleast_1d(x)
    return np.exp(-(integers - x[:, None])**2 / t)


def partition(x, t):
    return weights(x, t).sum(axis=1)


def excess(x, t):
    """<n> - x from the direct Boltzmann sum."""
    x = np.atleast_1d(x)
    w = weights(x, t)
    return ((integers - x[:, None]) * w).sum(axis=1) / w.sum(axis=1)


def sine_harmonic(values, m):
    return 2 * np.mean(values * np.sin(2 * pi * m * grid))


def ripple_direct(t):
    return abs(sine_harmonic(excess(grid, t), 1))


def ripple_high_t(t):
    return 2 * pi * t * np.exp(-pi**2 * t)


# ---- example parameters (rough, round) ----
c_tunnel, c_gate = 1.0e-18, 0.5e-18     # F
diameter, d_tunnel, d_control = 5e-9, 2e-9, 8e-9   # m
eps_ox, eps_si = 3.9, 11.7
c_total = c_tunnel + c_gate
e_c = e / (2 * c_total)                 # eV
t_room = k_ev * 300 / e_c

# ---- electrostatic energy from the circuit, charges in e, energies in eV ----
ct, cg, v_test = c_tunnel / e, c_gate / e, 0.37
circuit = []
for n in range(-2, 5):
    # unknowns: island-side charges on both capacitors, island potential
    matrix = np.array([[1, 0, -ct], [0, 1, -cg], [1, 1, 0]], float)
    qt, qg, phi = np.linalg.solve(matrix, [0, -cg * v_test, -n])
    circuit.append(qt**2 / (2 * ct) + qg**2 / (2 * cg) + v_test * qg)
x_test = cg * v_test
parabola = np.array([e_c * (n - x_test)**2 for n in range(-2, 5)])
offset = np.array(circuit) - parabola
assert np.ptp(offset) < 1e-12

# ---- Fourier content of the direct sums against the derived formulas ----
for t in (0.08, 0.3, t_room, 1.0):
    z = partition(grid, t)
    for k in range(4):
        coefficient = np.mean(z * np.cos(2 * pi * k * grid))
        assert abs(coefficient - np.sqrt(pi*t) * np.exp(-pi**2*k*k*t)) < 1e-13
    dn = excess(grid, t)
    for m in range(1, 5):
        formula = pi * t * (-1)**m / np.sinh(m * pi**2 * t)
        assert abs(sine_harmonic(dn, m) - formula) < 1e-12
    log_ripple = 2 * np.mean(np.log(z) * np.cos(2 * pi * grid))
    assert abs(log_ripple - 1 / np.sinh(pi**2 * t)) < 1e-12
    # charge from the derivative of ln Z
    h = 1e-4
    slope = (np.log(partition(grid+h, t)) - np.log(partition(grid-h, t))) / (2*h)
    assert np.max(abs(t / 2 * slope - dn)) < 1e-5

# ---- complex quasi-period and the zero used for the exact harmonics ----
for t in (0.3, t_room):
    shifted = partition(grid + 1j * pi * t, t)
    rule = np.exp(pi**2 * t - 2j * pi * grid) * partition(grid, t)
    assert np.max(abs(shifted - rule)) < 1e-10 * np.max(abs(rule))
    jump = 2 / t * (excess(grid, t) - excess(grid + 1j * pi * t, t))
    assert np.max(abs(jump - 2j * pi)) < 1e-9
    w_zero = weights(0.5 + 0.5j * pi * t, t)
    assert abs(w_zero.sum()) < 1e-12 * abs(w_zero).sum()

# ---- high-temperature exponent, and low-temperature sawtooth ----
exponent = (np.log(ripple_direct(2.0) / 2.0)
            - np.log(ripple_direct(1.5) / 1.5)) / 0.5
assert abs(exponent + pi**2) < 1e-5
# at t = 0.01 the first harmonic lies below 1/pi by about (pi^2 t)^2/6 = 0.2 %
cold = pi * 0.01 / np.sinh(pi**2 * 0.01)
fine = (np.arange(4096) + 0.5) / 4096
cold_direct = abs(2 * np.mean(excess(fine, 0.01) * np.sin(2 * pi * fine)))
assert abs(cold_direct - cold) < 1e-6 and abs(cold_direct * pi - 1) < 0.003

# ---- slope of the charging curve at room temperature ----
h = 1e-4
slopes = [1 + ((excess(x0 + h, t_room) - excess(x0 - h, t_room)) / (2*h))[0]
          for x0 in (0.0, 0.5)]
q_room = np.exp(-pi**2 * t_room)
slope_ripple = 4 * pi**2 * t_room * q_room
second = 8 * pi**2 * t_room * q_room**2
assert abs(slopes[0] - (1 - slope_ripple)) < 1.2 * second
assert abs(slopes[1] - (1 + slope_ripple)) < 1.2 * second

# ---- neglected: density of states of the metal island ----
# discrete twofold levels with unit spacing and kT = 1: density of states 2
single = np.array([1.0])
for level in np.arange(40) - 19.5:
    single = np.convolve(single, [1.0, np.exp(-level)])
free_energy = -np.log(np.convolve(single, single))
curvature = free_energy[41] + free_energy[39] - 2 * free_energy[40]
assert abs(curvature - 1 / 2) < 1e-3    # parity ripple is about 4e-4 here
density = 6e28                          # conduction electrons per m^3, rough
volume = pi * diameter**3 / 6
fermi = hbar**2 * (3 * pi**2 * density)**(2 / 3) / (2 * m_e) / e


def electrons_below(energy):
    return volume * (2 * m_e * energy * e)**1.5 / (3 * pi**2 * hbar**3)


n_electrons = electrons_below(fermi)
dos = 3 * n_electrons / (2 * fermi)
numeric_dos = (electrons_below(fermi + 1e-3) - electrons_below(fermi - 1e-3)) / 2e-3
assert abs(numeric_dos / dos - 1) < 1e-6
e_c_dos = e_c + 1 / (2 * dos)
ripple_dos = ripple_direct(k_ev * 300 / e_c_dos)

# ---- neglected: finite depth of the channel charge ----
# plates in series: overestimates the effect for a small sphere
depth = 1e-9
c_tunnel_layer = c_tunnel / (1 + (depth / eps_si) / (d_tunnel / eps_ox))
e_c_layer = e / (2 * (c_tunnel_layer + c_gate))
ripple_layer = ripple_direct(k_ev * 300 / e_c_layer)
c_sphere = 4 * pi * const.epsilon_0 * eps_ox * diameter / 2
assert c_sphere < c_tunnel_layer + c_gate < c_total

# ---- neglected: tunnel broadening, by matching waves at a barrier ----
barrier, mass_ox = 3.5, 0.42            # eV above the Fermi level; m_e; rough
k_f = np.sqrt(2 * m_e * fermi * e) / hbar
kappa = np.sqrt(2 * mass_ox * m_e * barrier * e) / hbar


def transmission(d):
    s, g = np.exp(-kappa * d), kappa / mass_ox
    matrix = np.array([[1, -1, -s, 0],
                       [-1j * k_f, g, -g * s, 0],
                       [0, s, 1, -1],
                       [0, -g * s, g, -1j * k_f]], complex)
    solution = np.linalg.solve(matrix, [-1, -1j * k_f, 0, 0])
    assert abs(abs(solution[0])**2 + abs(solution[3])**2 - 1) < 1e-10
    return abs(solution[3])**2


decay = np.log(transmission(1.5e-9) / transmission(2e-9)) / 0.5e-9
assert abs(decay / (2 * kappa) - 1) < 1e-5
trans = transmission(d_tunnel)
rate = hbar * k_f / m_e / (2 * diameter) * trans
width = hbar * rate / e
assert width < 1e-6 * k_ev * 300

# ---- neglected: random offset charge in an array ----
sigma = 0.2
nodes, node_weights = np.polynomial.hermite.hermgauss(40)
average = sum(w * excess(grid + np.sqrt(2) * sigma * u, t_room)
              for u, w in zip(nodes, node_weights)) / np.sqrt(pi)
array_factor = abs(sine_harmonic(average, 1)) / ripple_direct(t_room)
assert abs(array_factor - np.exp(-2 * pi**2 * sigma**2)) < 1e-8

# ---- neglected: oxide field; potential outside a sphere in a uniform field ----
step = 1e-5
sphere_potential = lambda r: r - 1 / r**2     # along the field, radius 1
enhancement = (sphere_potential(1 + step) - sphere_potential(1 - step)) / (2*step)
assert abs(enhancement - 3) < 1e-6
period = e / c_gate
field = period / d_control / 1e8        # MV/cm
tunnel_field = e_c / d_tunnel / 1e8     # island potential at half a period

print(f"tunnel, gate, total capacitance: {c_tunnel*1e18:.2f}, {c_gate*1e18:.2f}, {c_total*1e18:.2f} aF")
print(f"nanocrystal diameter: {diameter*1e9:.1f} nm")
print(f"tunnel oxide, control oxide: {d_tunnel*1e9:.1f}, {d_control*1e9:.1f} nm")
print(f"isolated sphere in oxide, capacitance: {c_sphere*1e18:.3f} aF")
print(f"charging energy E_C: {e_c:.5f} eV")
print(f"E_C/k: {e_c/k_ev:.1f} K; E_C/(pi^2 k): {e_c/k_ev/pi**2:.2f} K")
print(f"gate-voltage period e/C_g: {period:.4f} V")
for temp in (77.0, 150.0, 300.0, 358.15):
    t = k_ev * temp / e_c
    exact, law = ripple_direct(t), ripple_high_t(t)
    assert abs(exact / law - 1 / (1 - np.exp(-2 * pi**2 * t))) < 1e-9
    print(f"T = {temp:.2f} K: kT = {k_ev*temp:.5f} eV, kT/E_C = {t:.4f}, pi^2 kT/E_C = {pi**2*t:.4f}")
    print(f"  q = {np.exp(-pi**2*t):.5f}; charge ripple direct {exact:.5f}, high-T law {law:.5f} electrons")
    second_ratio = abs(sine_harmonic(excess(grid, t), 2)) / exact
    assert abs(second_ratio - 1 / (2 * np.cosh(pi**2 * t))) < 1e-9
    print(f"  law/direct = {law/exact:.6f}; second/first harmonic = {second_ratio:.5f}")
t_hot = k_ev * 358.15 / e_c
print(f"ripple ratio 358.15 K to 300 K, direct: {ripple_direct(t_hot)/ripple_direct(t_room):.4f}")
print(f"same ratio from the bare exponential: {np.exp(-pi**2*(t_hot-t_room)):.4f}")
t_one = brentq(lambda s: ripple_direct(s) - 0.01, 0.2, 1.5)
print(f"temperature for a ripple of 0.01 electron: {t_one*e_c/k_ev:.1f} K")
print(f"300 K, relative ripple 2q of Z: {2*q_room:.5f}")
print(f"300 K, free-energy ripple 2kTq: {2*k_ev*300*q_room*1e3:.4f} meV")
print(f"300 K, island-potential ripple: {2*e_c*ripple_direct(t_room)*1e3:.3f} mV")
print(f"300 K, slope d<n>/dx at x = 0 and 1/2: {slopes[0]:.4f}, {slopes[1]:.4f}")
print(f"300 K, slope ripple 4 pi^2 t q: {slope_ripple:.4f}")
print(f"fitted exponent per unit kT/E_C: {exponent:.6f}; -pi^2 = {-pi**2:.6f}")
print(f"metal: electron density {density*1e-27:.0f} per nm^3, Fermi energy {fermi:.3f} eV")
print(f"electrons in island: {n_electrons:.0f}; density of states g: {dos:.0f} per eV")
print(f"1/(2g): {1e3/(2*dos):.3f} meV; spacing of twofold levels 2/g: {2e3/dos:.3f} meV")
print(f"300 K ripple with 1/(2g) added to E_C: {ripple_dos:.5f} electrons")
print(f"channel layer as plates in series, depth {depth*1e9:.1f} nm: C_t = {c_tunnel_layer*1e18:.3f} aF, E_C = {e_c_layer:.5f} eV")
print(f"300 K ripple with channel layer as plates (overestimate for a sphere): {ripple_layer:.5f} electrons")
print(f"relative permittivities, oxide and silicon: {eps_ox}, {eps_si}")
print(f"barrier {barrier} eV, oxide mass {mass_ox} m_e, kappa {kappa*1e-9:.3f} per nm")
print(f"barrier transmission: {trans:.2e}")
print(f"rate of one electron through the barrier: {rate:.1e} per s; width {width:.1e} eV")
print(f"offset-charge spread {sigma} e: first harmonic times {array_factor:.4f}")
print(f"300 K array-averaged ripple: {array_factor*ripple_direct(t_room):.5f} electrons")
print(f"control-oxide field per period: {field:.3f} MV/cm; at sphere {enhancement*field:.2f} MV/cm")
print(f"largest tunnel-oxide field at T = 0: {tunnel_field:.3f} MV/cm")
print("all tests passed")
```

Printed output:

```
tunnel, gate, total capacitance: 1.00, 0.50, 1.50 aF
nanocrystal diameter: 5.0 nm
tunnel oxide, control oxide: 2.0, 8.0 nm
isolated sphere in oxide, capacitance: 1.085 aF
charging energy E_C: 0.05341 eV
E_C/k: 619.7 K; E_C/(pi^2 k): 62.79 K
gate-voltage period e/C_g: 0.3204 V
T = 77.00 K: kT = 0.00664 eV, kT/E_C = 0.1242, pi^2 kT/E_C = 1.2262
  q = 0.29339; charge ripple direct 0.25061, high-T law 0.22904 electrons
  law/direct = 0.913920; second/first harmonic = 0.27014
T = 150.00 K: kT = 0.01293 eV, kT/E_C = 0.2420, pi^2 kT/E_C = 2.3888
  q = 0.09174; charge ripple direct 0.14070, high-T law 0.13952 electrons
  law/direct = 0.991583; second/first harmonic = 0.09098
T = 300.00 K: kT = 0.02585 eV, kT/E_C = 0.4841, pi^2 kT/E_C = 4.7775
  q = 0.00842; charge ripple direct 0.02560, high-T law 0.02560 electrons
  law/direct = 0.999929; second/first harmonic = 0.00842
T = 358.15 K: kT = 0.03086 eV, kT/E_C = 0.5779, pi^2 kT/E_C = 5.7036
  q = 0.00333; charge ripple direct 0.01211, high-T law 0.01211 electrons
  law/direct = 0.999989; second/first harmonic = 0.00333
ripple ratio 358.15 K to 300 K, direct: 0.4729
same ratio from the bare exponential: 0.3961
temperature for a ripple of 0.01 electron: 372.6 K
300 K, relative ripple 2q of Z: 0.01683
300 K, free-energy ripple 2kTq: 0.4352 meV
300 K, island-potential ripple: 2.734 mV
300 K, slope d<n>/dx at x = 0 and 1/2: 0.8418, 1.1636
300 K, slope ripple 4 pi^2 t q: 0.1608
fitted exponent per unit kT/E_C: -9.869604; -pi^2 = -9.869604
metal: electron density 60 per nm^3, Fermi energy 5.589 eV
electrons in island: 3927; density of states g: 1054 per eV
1/(2g): 0.474 meV; spacing of twofold levels 2/g: 1.898 meV
300 K ripple with 1/(2g) added to E_C: 0.02647 electrons
channel layer as plates in series, depth 1.0 nm: C_t = 0.857 aF, E_C = 0.05903 eV
300 K ripple with channel layer as plates (overestimate for a sphere): 0.03651 electrons
relative permittivities, oxide and silicon: 3.9, 11.7
barrier 3.5 eV, oxide mass 0.42 m_e, kappa 6.212 per nm
barrier transmission: 6.23e-11
rate of one electron through the barrier: 8.7e+03 per s; width 5.7e-12 eV
offset-charge spread 0.2 e: first harmonic times 0.4540
300 K array-averaged ripple: 0.01162 electrons
control-oxide field per period: 0.401 MV/cm; at sphere 1.20 MV/cm
largest tunnel-oxide field at T = 0: 0.267 MV/cm
all tests passed
```
